# Linear-parabolic oxidation of silicon carbide with outward carbon monoxide diffusion, part 2

A planar oxide film of thickness \(X(t)\) grows on silicon carbide by

\[
\mathrm{SiC}+\tfrac32\,\mathrm{O_2}\longrightarrow \mathrm{SiO_2}+\mathrm{CO}.
\tag{1}
\]

The problem is how O\(_2\) consumption and CO escape affect the growth law. Numerical values are in eV, Å and seconds; the equations hold unchanged in atomic units.

\(R\) is the net number of SiC units converted per area and time, and \(N\) the number of SiO\(_2\) units per oxide volume, so \(dX/dt=R/N\). Dissolved O\(_2\) and CO have concentrations \(O\) and \(C\), with subscript \(s\) at the outer surface and \(i\) at the interface; \(c_O,c_C\) are their values in equilibrium with the gas. \(D_O,D_C\) are diffusivities, \(h_O,h_C\) surface transfer coefficients. The flux \(J_O\) is positive inward, \(J_C\) outward. The interface rate is assumed linear, with coefficients counting SiC units:

\[
R=k_fO_i-k_rC_i,\qquad K=\frac{k_r}{k_f}.
\tag{2}
\]

\(K\) is a kinetic ratio, not the equilibrium constant of (1). At the moving interface,

\[
J_O(X)=\tfrac32R+O_i\frac{dX}{dt}.
\tag{5}
\]

\[
J_C(X)=R-C_i\frac{dX}{dt}.
\tag{6}
\]

The quasi-steady approximation takes the fluxes as uniform:

\[
J_O=\tfrac32R,\qquad J_C=R.
\tag{8}
\]

Transport then gives

\[
J_O=h_O(c_O-O_s),\qquad J_O=\frac{D_O}{X}(O_s-O_i).
\tag{9}
\]

\[
O_i=c_O-\frac32R\left(\frac1{h_O}+\frac{X}{D_O}\right).
\tag{10}
\]

\[
J_C=\frac{D_C}{X}(C_i-C_s),\qquad J_C=h_C(C_s-c_C).
\tag{11}
\]

With

\[
\Delta=c_O-Kc_C,\qquad
S=\frac1{k_f}+\frac3{2h_O}+\frac K{h_C},\qquad
P=\frac3{2D_O}+\frac K{D_C},
\tag{13}
\]

and \(X=X_0\) at \(t=0\), the growth law is

\[
X^2-X_0^2+\frac{2S}{P}(X-X_0)=\frac{2\Delta}{NP}\,t.
\tag{15}
\]

\[
X^2+AX=B(t+\tau),\qquad \tau=\frac{X_0^2+AX_0}{B},
\tag{16}
\]

with \(A=2S/P\) and

\[
B=\frac{2\Delta}{NP}
=\frac{2(c_O-Kc_C)}{N\left[\dfrac3{2D_O}+\dfrac K{D_C}\right]},
\tag{17}
\]

\[
\frac BA=\frac{\Delta}{NS}
=\frac{c_O-Kc_C}{N\left[\dfrac1{k_f}+\dfrac3{2h_O}+\dfrac K{h_C}\right]}.
\tag{18}
\]

\[
\frac{dX}{dt}=\frac{B}{2X+A}.
\tag{19}
\]

For thick films in CO-free gas,

\[
O_i\to c_O\left(1-\frac{3}{2D_OP}\right)=\varphi\,c_O,
\qquad
\varphi=\frac{K/D_C}{P}.
\tag{20}
\]

\(\varphi\) is the CO share of the diffusion resistance.

### Comparison with a one-molecule reaction

The elementary coefficients \(D_O\), \(k_f\) and the others are properties of the processes they describe. Stoichiometry and CO transport do not alter them. They alter the way in which \(B\) and \(B/A\) are composed of them.

A suitable reference is a reaction that consumes one O\(_2\) per unit and releases no gas, with the same \(N\), \(c_O\), \(D_O\), \(h_O\) and \(k_f\). Replacing \(3/2\) by \(1\) and setting \(K=0\) in (17) and (18) gives

\[
B_0=\frac{2c_OD_O}{N},\qquad
\left(\frac BA\right)_0=\frac{c_O}{N(1/k_f+1/h_O)}.
\tag{23}
\]

Division of (17) by \(B_0\) yields

\[
\frac{B}{B_0}=\frac{\Delta}{c_O}\,
\frac{1}{\frac32+KD_O/D_C}\le\frac23.
\tag{24}
\]

The parabolic constant is therefore lowered in every case covered by the model. The factor \(2/3\) is due to stoichiometry. Any further reduction requires \(K>0\). If the interface reaction is irreversible, \(K=0\) and \(D_C\) disappears from (17): CO still has to leave, but its accumulation does not slow the reaction. Within this model, outward diffusion can limit growth only through the reverse reaction.

For the linear constant the ratio is

\[
\frac{B/A}{(B/A)_0}=\frac{\Delta}{c_O}\,
\frac{1/k_f+1/h_O}{1/k_f+3/(2h_O)+K/h_C}.
\tag{25}
\]

No diffusivity occurs here, since a film of vanishing thickness offers no diffusion resistance. If surface transfer is fast, \(h_O,h_C\to\infty\), and the gas is free of CO, the ratio tends to one. The linear constant is then unchanged, although the reaction consumes more O\(_2\).

This conclusion depends on how the interface coefficients are counted. Let \(k_f'\) and \(k_r'\) describe the number of O\(_2\) molecules consumed, so that \(\tfrac32R=k_f'O_i-k_r'C_i\). Comparison with (2) gives \(k_f=\tfrac23k_f'\) and \(k_r=\tfrac23k_r'\). The ratio \(K\) is the same in both conventions, and so is \(B\). If now \(k_f'\), and not \(k_f\), is given the value of the reference coefficient, then for fast transfer and CO-free gas

\[
\frac BA=\frac{c_Ok_f}{N}=\frac23\,\frac{c_Ok_f'}{N},
\tag{26}
\]

which is \(2/3\) of the reference. The two statements describe different comparisons, not different physics. A claim that the stoichiometry changes the linear constant has a meaning only after the counting convention has been fixed.

### CO in the surrounding gas

The concentration \(c_C\) enters (17) and (18) only through \(\Delta\), which stands in both numerators. At fixed \(c_O\),

\[
\frac{B(c_C)}{B(0)}=\frac{(B/A)(c_C)}{(B/A)(0)}
=1-K\frac{c_C}{c_O},
\qquad A(c_C)=A(0).
\tag{27}
\]

Adding CO to the gas thus slows thin and thick films by the same factor and leaves the crossover thickness where it was. This differs from the effect of slow CO diffusion, which lowers \(B\) and leaves \(B/A\) unchanged. Within the model, a decrease of both constants with \(c_C\) would determine \(K\), provided the ratio \(c_C/c_O\) in the oxide is known and the linear rate law holds over the range used. In a real gas the two concentrations cannot be set freely, because CO and O\(_2\) react to CO\(_2\): at 1400 K and 1 bar, a feed with CO/O\(_2\) \(=0.1\) has an equilibrium ratio near \(10^{-7}\). The model leaves this reaction out. One growth curve in one gas gives only the two numbers \(B\) and \(B/A\), which do not separate the elementary coefficients.

### Apparent activation energies

Let \(\beta=1/(k_BT)\), where \(k_B\) is the Boltzmann constant and \(T\) the temperature. Let \(D_O\), \(D_C\), \(k_f\) and \(k_r\) be proportional to \(e^{-\beta E}\) with energies \(E_{DO}\), \(E_{DC}\), \(E_f\) and \(E_r\). The gas is free of CO, and \(c_O\), \(N\), \(h_O\) and \(h_C\) are held constant. Any temperature dependence of the solubility would add its own contribution to both results below.

Since \(B\propto1/P\), the apparent energy is \(E_B=-d\ln B/d\beta=P^{-1}dP/d\beta\). The first part of \(P\) varies as \(e^{\beta E_{DO}}\). The second varies as

\[
\frac K{D_C}\propto e^{\beta(E_{DC}+E_f-E_r)},
\]

because \(K\propto e^{-\beta(E_r-E_f)}\). Each derivative reproduces its term multiplied by its energy, and therefore

\[
E_B=(1-\varphi)E_{DO}+\varphi\,(E_{DC}+E_f-E_r).
\tag{28}
\]

The same calculation for \(S\) gives

\[
E_{B/A}=\frac1S\left[\frac{E_f}{k_f}
+\frac{3}{2h_O}\cdot0
+\frac K{h_C}(E_f-E_r)\right].
\tag{29}
\]

Both are averages weighted by the resistances. The parabolic constant contains reaction energies even though diffusion controls the thick film, because the reverse reaction decides how strongly accumulated CO acts. An apparent energy of \(B\) is thus equal to the O\(_2\) diffusion energy if \(\varphi=0\) or if the two energies in (28) coincide, and not otherwise.

### A rate law of order three halves

The stoichiometric coefficient \(3/2\) does not by itself set the order of the reaction. Suppose, however, that the forward rate does follow the power \(3/2\), that the reaction is irreversible, and that surface transfer is fast:

\[
R=k\,O_i^{3/2}.
\tag{30}
\]

The coefficient \(k\) has a different dimension from \(k_f\). Equation (10) becomes \(O_i=c_O-3RX/(2D_O)\). With \(u=O_i/c_O\), the rate is \(R=kc_O^{3/2}u^{3/2}\). Division of the transport relation by \(c_O\) gives

\[
p\,u^{3/2}=1-u,\qquad p=\frac{3k\,c_O^{1/2}X}{2D_O}.
\tag{31}
\]

The time needed per unit of added thickness is \(dt/dX=N/R\). In scaled form,

\[
y\equiv\frac{k\,c_O^{3/2}}{N}\frac{dt}{dX}=u^{-3/2}.
\tag{32}
\]

According to (19), a linear-parabolic law requires \(dt/dX\) to be a linear function of \(X\), so \(y\) would have to be linear in \(p\). To find its slope, write \(p=(1-u)u^{-3/2}\) and differentiate:

\[
\frac{dp}{du}=-u^{-3/2}-\frac32(1-u)u^{-5/2}
=-\frac{3-u}{2}\,u^{-5/2}.
\]

Since \(dy/du=-\tfrac32u^{-5/2}\), division gives

\[
\frac{dy}{dp}=\frac{3}{3-u}.
\tag{33}
\]

For a thin film \(u\to1\) and the slope is \(3/2\). For a thick film \(u\to0\) and the slope is \(1\). The slope is not constant, so the linear-parabolic form is not exact. The two limiting regimes remain: a constant initial rate, and parabolic growth with the value of \(B\) that (17) gives for \(K=0\) and \(c_C=0\). The parabolic regime is approached slowly. By (31) and (32), \(y-p=u^{-1/2}\), which grows like \(p^{1/3}\), so no straight line is an asymptote. At \(p=100\) the rate is still only 0.955 of \(B/(2X)\).

The departure can be measured against the line \(1+p\), which has the correct thin-film value and the correct thick-film slope. By (31), \(1+p=u^{-3/2}(u^{3/2}+1-u)\), so

\[
\frac{y}{1+p}=\frac1{u^{3/2}+1-u}.
\tag{34}
\]

The denominator has zero derivative where \(\tfrac32u^{1/2}=1\), that is, at \(u=4/9\). Its value there is \(8/27+5/9=23/27\), while it equals one at both ends of the interval. The largest relative excess of \(y\) over the line is therefore \(27/23-1=4/23\), or about 17%. This number refers to the stated line. It is not the error of a line fitted to data over a limited range of thickness.

### A worked example

None of the numbers below describes a particular sample. They are round model parameters combined with the stoichiometry of (1), and the resulting growth rates and times are not predictions for real silicon carbide. The oxide has \(N=0.02\) Å\(^{-3}\), \(c_O=10^{-6}\) Å\(^{-3}\) and \(c_C=0\). The diffusivities are \(D_O=1\times10^8\) and \(D_C=2\times10^8\) Å\(^2\)/s. The transfer coefficients are \(h_O=1\times10^6\) and \(h_C=4\times10^6\) Å/s, and the interface coefficients are \(k_f=1\times10^5\) and \(k_r=2\times10^5\) Å/s, so that \(K=2\).

The resistances in (13) are

\[
P=(1.5+1.0)\times10^{-8}=2.5\times10^{-8}\ \text{s/Å}^2,
\]
\[
S=(10+1.5+0.5)\times10^{-6}=1.2\times10^{-5}\ \text{s/Å}.
\]

With \(\Delta/N=5\times10^{-5}\), equations (17) and (18) give

\[
B=\frac{2(5\times10^{-5})}{2.5\times10^{-8}}=4000\ \text{Å}^2/\text{s},
\qquad
\frac BA=\frac{5\times10^{-5}}{1.2\times10^{-5}}=4.17\ \text{Å/s},
\]

and \(A=960\) Å. In atomic units, \(B=3.46\times10^{-13}\) and \(B/A=1.90\times10^{-16}\).

The reference constants (23) are \(10000\) Å\(^2\)/s and \(4.55\) Å/s. The parabolic constant is thus reduced to 0.40 of its reference value, the linear constant to 0.917. Without the reverse reaction \(B\) would be \(6667\) Å\(^2\)/s, which is \(2/3\) of the reference. The remaining reduction to \(4000\) Å\(^2\)/s is due to CO. A tenfold \(D_C\) raises \(B\) to \(6250\) Å\(^2\)/s and leaves \(B/A\) unchanged.

Growth from 100 to 2000 Å takes, by (15),

\[
t=\frac{2000^2-100^2+960\,(2000-100)}{4000}\ \text{s}=1453.5\ \text{s},
\]

compared with 817 s for the reference. At 2000 Å the rate is \(4000/(4000+960)=0.806\) Å/s. The interface concentrations are then \(O_i=4.92\times10^{-7}\) and \(C_i=1.65\times10^{-7}\) Å\(^{-3}\). The limit (20), with \(\varphi=0.4\), is \(O_i=4\times10^{-7}\) Å\(^{-3}\), so the film is approaching the diffusion-controlled regime but has not reached it.

If the gas contains CO with \(c_C=10^{-7}\) Å\(^{-3}\), the factor in (27) is \(1-2\times0.1=0.8\). The constants become \(B=3200\) Å\(^2\)/s and \(B/A=3.33\) Å/s, and \(A\) stays at 960 Å.

For the activation energies, let the elementary coefficients have the above values at 1400 K, with \(E_{DO}=1.2\), \(E_{DC}=2.0\), \(E_f=1.8\) and \(E_r=1.6\) eV. Then

\[
E_B=0.6(1.2)+0.4(2.0+1.8-1.6)=1.60\ \text{eV},
\]
\[
E_{B/A}=\frac{10(1.8)+1.5(0)+0.5(0.2)}{12}=1.51\ \text{eV}.
\]

The value of \(E_B\) is neither of the two diffusion energies. Both values are local to 1400 K, because the weights change with temperature. With the same parameters, \(E_B\) and \(E_{B/A}\) are 1.93 and 1.77 eV at 1200 K, and 1.39 and 0.83 eV at 1600 K. The difference \(E_f-E_r=0.2\) eV is a model number and not the reaction energy of (1).

### Numerical checks of the approximations

The steady balances (2), (9) and (11), with the fluxes (8), were solved as a linear system for 200 random sets of coefficients, each with CO in the gas. The values of \(B\) and \(B/A\) extracted from these solutions agree with (17) and (18) within a relative tolerance of \(10^{-7}\). This tests the elimination, but not the quasi-steady approximation, which both sides share.

The approximation was tested by solving the time-dependent diffusion equations for both gases in a growing film, with the interface conditions (5) and (6). The film was 100 Å thick and free of gas at the start, and \(N\) was varied at fixed \(c_O\). The duration was chosen so that (16) predicts 2000 Å. Relative to this prediction, the magnitude of the thickness error is \(2.0\times10^{-3}\) for \(c_O/N=0.02\) and \(9.8\times10^{-4}\) for \(0.01\). Halving \(c_O/N\) halves the error, as expected for a first-order correction. These runs use the coefficients of the worked example and CO-free gas, and in them the film is thinner than (16) predicts. For the worked example, where \(c_O/N=5\times10^{-5}\), the error is about \(5\times10^{-6}\).

These checks concern the mathematics of the model. They do not show that a real interface obeys (2), that its coefficients stay constant during growth, or that no carbon remains behind. If carbon is retained, the CO flux is no longer equal to \(R\), and the O\(_2\) demand per SiC unit also changes. If a diffusivity or an interface coefficient varies with thickness, the inverse rate need not be linear in \(X\), and the integration leading to (16) no longer applies. The numerical output following this section lists the values used here.

## Computed results

```
SiO2 units per volume N = 0.02 1/A^3
O2 concentration cO = 1e-06 1/A^3
CO concentration cC, main case = 0 1/A^3
O2 diffusivity DO = 1e+08 A^2/s
CO diffusivity DC = 2e+08 A^2/s
O2 transfer hO = 1e+06 A/s
CO transfer hC = 4e+06 A/s
forward kf = 1e+05 A/s
reverse kr = 2e+05 A/s
ratio K = 2 (no unit)
O2 diffusion resistance = 1.500e-08 s/A^2
CO diffusion resistance = 1.000e-08 s/A^2
CO share of diffusion resistance = 0.400 (no unit)
reaction resistance 1/kf = 1.000e-05 s/A
O2 transfer resistance = 1.500e-06 s/A
CO transfer resistance = 5.000e-07 s/A
B = 4000.0 A^2/s
B = 3.4552e-13 atomic units
B/A = 4.1667 A/s
B/A = 1.9046e-16 atomic units
A = 960.0 A
reference B = 10000.0 A^2/s
reference B/A = 4.5455 A/s
reference A = 2200.0 A
B over reference = 0.4000 (no unit)
B/A over reference = 0.9167 (no unit)
B without reverse reaction = 6666.7 A^2/s
B/A without reverse reaction = 4.3478 A/s
B with tenfold DC = 6250.0 A^2/s
fast transfer, B/A ratio, k per SiC = 1.0000
fast transfer, B/A ratio, k per O2 = 0.6667
CO added to gas cC = 1e-07 1/A^3
with CO in gas: B = 3200.0 A^2/s
with CO in gas: B/A = 3.3333 A/s
start and end thickness = 100, 2000 A
time offset tau = 26.50 s
growth time = 1453.5 s; reference = 817.0 s
O2 at interface, end = 4.9194e-07 1/A^3
CO at interface, end = 1.6532e-07 1/A^3
growth rate, end = 0.8065 A/s
cO/N = 2.0e-02: relative thickness error = 1.96e-03
cO/N = 1.0e-02: relative thickness error = 9.83e-04
cO/N = 5.0e-05: relative thickness error = 4.96e-06
temperature = 1400 K
energies DO, DC, kf, kr = 1.2, 2.0, 1.8, 1.6 eV
apparent energy of B = 1.600 eV
apparent energy of B/A = 1.508 eV
order 3/2: thin slope = 1.5000 (no unit)
order 3/2: thick slope = 1.0000 (no unit)
order 3/2: largest excess = 0.1739 (no unit)
order 3/2: u at largest excess = 0.445 (no unit)
```
